Choosing an error model for silicide convex hulls and stability probabilities

**What symmetry fixes**

A total energy has an arbitrary zero for each element. If the zero is moved by a per tungsten atom and by b per silicon atom, a W-Si phase with silicon fraction x_i changes its energy per atom as

E_i → E_i + (1 − x_i)a + x_i b.

Whether the phase decomposes cannot depend on a or b, because decomposition conserves both kinds of atom. A linear combination w·E = Σ w_p E_p that decides stability must therefore satisfy Σ w_p(1 − x_p) = 0 and Σ w_p x_p = 0, or equivalently

Σ w_p = 0,  Σ w_p x_p = 0.

Take phase i and two competitors with x_j < x_i < x_k, and set w_i = −1. The conditions become w_j + w_k = 1 and w_j x_j + w_k x_k = x_i. Their unique solution is

w_j = (x_k − x_i)/(x_k − x_j),  w_k = (x_i − x_j)/(x_k − x_j).

This is the lever rule, and the combination is the decomposition margin

m = w_j E_j + w_k E_k − E_i.

It is positive when the phase lies below the mixture. A probability is dimensionless, so if m has an error of standard deviation s and a distribution of fixed shape, the probability that m is positive depends on m/s alone.

The setting discussed here is the error model attached to the energies: one error bar per phase, or a covariance matrix (for Gaussian errors, a large ensemble of complete energy vectors carries the same information). The symmetry already shows what matters. An error of the form (1 − x)a + xb, however large, does not change which phases lie on the hull, and an error bar cannot reveal how much of it has that form.

**From total energies to the hull**

A cell with n_W tungsten and n_Si silicon atoms has x = n_Si/(n_W + n_Si), and E is the cell energy divided by n_W + n_Si. The formation energy per atom is

F_i = E_i − (1 − x_i)E_W − x_i E_Si.

It serves for plotting, but it does not change the margins:

w·F = w·E − E_W Σ w_p(1 − x_p) − E_Si Σ w_p x_p = w·E.

It suffices to test pairs. The cheapest competing mixture minimizes Σ n_j E_j over amounts n_j ≥ 0 with Σ n_j = 1 and Σ n_j x_j = x_i. Suppose three phases are present. Their amounts can be changed along a nonzero direction v with Σ v_j = 0 and Σ v_j x_j = 0, since these are two equations for three unknowns. The energy is linear along v, so one sense of motion does not raise it. Follow that sense until an amount reaches zero; one phase has gone at no cost. Repetition leaves two phases that bracket x_i, or a single polymorph at x_i, whose margin is E_s − E_i. A phase is a strict vertex of the lower hull when all these margins are positive.

With many phases there is a cheaper form of the test. Multiply m > 0 by x_k − x_j = (x_k − x_i) + (x_i − x_j) and collect terms:

(x_k − x_i)(E_j − E_i) + (x_i − x_j)(E_k − E_i) > 0.

Division by the positive product (x_k − x_i)(x_i − x_j) gives

(E_i − E_j)/(x_i − x_j) < (E_k − E_i)/(x_k − x_i).

This holds for every pair when the largest slope from the left is below the smallest slope to the right. The work per phase then grows as the number of phases, not as the number of pairs. A phase with polymorphs must also lie below each of them.

**What the probability means**

Let the true energies be Gaussian, with the computed energies as mean and covariance C. This assumes that known biases have been removed; a remaining bias that is not affine in x shifts at least some of the margins. The margins are linear in the energies, so they are jointly Gaussian, and

P_i = Pr(all margins of phase i are positive).

This is a degree of belief that phase i lies on the hull. It is not a thermal population, and it is conditional on the candidate list and on C. A new candidate adds conditions and removes none, so it can lower P_i for the phases already listed but never raise it.

The variance of one margin is

s² = wᵀCw = Σ_p w_p² C_pp + 2 Σ_{p<q} w_p w_q C_pq.

The weight of the phase is negative and those of its competitors are positive. A positive covariance between phase and competitor therefore reduces s², while one between two competitors increases it. Neglecting covariances has no universal direction of error.

With Φ the standard normal distribution function, Pr(m > 0) = Φ(m/s) for one margin. All margins being positive is a stronger demand than any one of them, and the chance that some margin fails is at most the sum of the separate chances. Hence

1 − Σ Φ(−m_r/s_r) ≤ P_i ≤ min_r Φ(m_r/s_r),

where r runs over the margins of phase i.

**A covariance with three parts**

A simple model for the error of a total energy per atom is

C_ij = s_el²[(1 − x_i)(1 − x_j) + x_i x_j] + s_sm² exp[−(x_i − x_j)²/(2L²)] + s_0² δ_ij.

The first part describes an error carried by each atom from phase to phase, independent for the two elements. It is affine in x and cancels from every margin. The second describes an error that follows the gradual change of bonding with composition; L is its correlation length in x. The third belongs to one crystal structure and includes the numerical convergence errors particular to it.

For close phases the smooth part nearly cancels. Let f(x) be the smooth error, with competitors at x_i − a and x_i + b, where a and b now denote composition gaps. The weights are b/(a + b) and a/(a + b). In a Taylor expansion the constants cancel, the first-order terms give (−ab + ab)f′/(a + b) = 0, and the second-order terms give

δm ≈ ½ f″ (ba² + ab²)/(a + b) = ½ ab f″.

The variance of f″ is the fourth derivative of the covariance at zero separation. From s_sm²(1 − r²/2L² + r⁴/8L⁴ − …) this is 24 s_sm²/(8L⁴) = 3s_sm²/L⁴. To leading order in a/L and b/L,

s_smooth ≈ (√3/2) s_sm ab/L².

In the opposite limit, L much smaller than the gaps, smooth errors at different compositions become independent and s_smooth → s_sm √(wᵀw). Polymorphs share x, so in this model their smooth errors cancel for any L, leaving √2 s_0. That is an assumption about bonding. If two polymorphs differ strongly in coordination, the phase-specific variances of those two phases must be enlarged to say so.

**Worked example: tungsten silicides**

The candidates are bcc W, W3Si, W5Si3, WSi, tetragonal and hexagonal WSi2 (t and h), and diamond Si. Their energies are round model inputs, not results of a calculation. The error parameters are s_el = 100, s_sm = 40 and s_0 = 8 meV/atom, with L = 0.5. The nominal hull contains W, W5Si3, t-WSi2 and Si.

W5Si3 has an energy of −76.36 eV per formula unit of eight atoms, so E = −9.545 eV/atom. With elemental zeros at −12 and −5 eV,

F = −9.545 + 0.625 × 12 + 0.375 × 5 = −0.170 eV/atom.

Its tightest competitor is W + t-WSi2. The lever rule gives

w_WSi2 = 0.375/0.6667 = 0.5625,  w_W = 0.4375.

With F = −0.270 eV/atom for t-WSi2,

m = 0.5625 × (−0.270) + 0.170 = 0.0181 eV/atom = 18.1 meV/atom.

The phase-specific errors contribute

8 × √(1 + 0.4375² + 0.5625²) = 9.8 meV/atom.

For the smooth part, the correlations exp(−2r²) are 0.7548 between W5Si3 and W, 0.8435 between W5Si3 and t-WSi2, and 0.4111 between W and t-WSi2. Four digits are kept because the terms nearly cancel. Then

s_smooth²/s_sm² = 1.5078 + 2(0.4375)(0.5625)(0.4111) − 2(0.4375)(0.7548) − 2(0.5625)(0.8435) = 0.101,

so s_smooth = 12.7 meV/atom. The close-phase law gives 15.2 meV/atom, about a fifth more, because the gaps of 0.375 and 0.292 are not small beside L = 0.5. Adding the two independent parts in quadrature,

s = √(12.7² + 9.8²) = 16.0 meV/atom,  m/s = 1.13,  Φ(m/s) = 0.871.

The error bar of the total energy of W5Si3 is 84 meV/atom and that of its formation energy is 24 meV/atom. Neither is the uncertainty that decides its stability.

The bounds place P between 0.837 and 0.871, and sampling gives 0.87. The upper bound is nearly reached because the other margins seldom fail unless the tightest one fails too. Some hardly fail at all: against W + Si the margin is −F = 170 meV/atom with standard deviation 24 meV/atom, seven standard deviations from zero. If the list is reduced to W, W5Si3, t-WSi2 and Si, two margins remain, and the bivariate normal integral gives 0.8706, equal to the single-margin value at this precision.

For WSi2 the question is which polymorph is lower. The margin of t over h is 25 meV/atom, with standard deviation √2 × 8 = 11.3 meV/atom, which gives 0.986. The two probabilities, 0.986 and 0.014, add to one within rounding: the uncertainty concerns the structure of WSi2, hardly its presence on the hull.

Whole hulls can be counted as well. The set W5Si3 + t-WSi2 has probability 0.847, and t-WSi2 as the only compound has 0.127. If the nominal hull is wrong in this model, the most probable reason is that W5Si3 is missing.

**Why error bars alone mislead here**

The first shortcut keeps only the diagonal of C. The atomic errors then no longer cancel. The variances of W5Si3, W and t-WSi2 are 6977, 11664 and 7220 meV², and the margin has

s = √(6977 + 0.4375² × 11664 + 0.5625² × 7220) = 107 meV/atom.

This one margin now allows at most Φ(18.1/107) = 0.57. The remaining competitors, with similarly inflated errors, bring P for W5Si3 down to 0.36. W3Si, which lies 33 meV/atom above its tie-line, rises from 0.001 to 0.27.

The second shortcut assigns independent error bars to the formation energies. They are not independent even if the total energies are. Each error is ε_i − (1 − x_i)ε_W − x_i ε_Si, so two different compounds share

cov(F_i, F_k) = (1 − x_i)(1 − x_k)var(ε_W) + x_i x_k var(ε_Si).

Dropping such terms, together with the correlations that the smooth error produces between formation energies, gives 0.66 for W5Si3 and 0.78 for t-WSi2, against 0.87 and 0.99 with the full covariance. In this model the smooth part accounts for nearly all of the drop; losing only the terms that come from the independent phase-specific errors lowers P for W5Si3 to about 0.85. Formation energies may be used safely if their whole covariance matrix is kept, since w·F = w·E.

**Sampling the probability**

Factorize C = BBᵀ and draw independent standard normal numbers z. The vector E + Bz has covariance B⟨zzᵀ⟩Bᵀ = C. Apply the slope test to each vector and count. The outcome for one phase is 0 or 1, with variance P − P², so N independent draws give the standard error

√[P(1 − P)/N].

For W5Si3 and N = 300000 this is 0.336/548 = 0.0006. An ensemble of 200 energy vectors would give 0.024, which is already small beside the model uncertainty found below. A very small probability needs more draws, because its relative error is about 1/√(NP).

The last phase can also be integrated analytically. Let ε_r be the errors of all other phases, C_rr their covariance and c their covariance with ε_i. Define g = C_rr⁻¹c and u = ε_i − g·ε_r. Then cov(u, ε_r) = c − C_rr g = 0, and for Gaussian variables this means independence. The variance of u is

s_u² = C_ii − 2g·c + gᵀC_rr g = C_ii − g·c.

Once the other energies are drawn, phase i has mean μ = E_i + g·ε_r and standard deviation s_u. It is stable if it falls below H, the hull of the others at x_i. Hence

P_i = ⟨Φ[(H − μ)/s_u]⟩.

The variance of the 0-or-1 outcome is the variance of this conditional probability plus the mean of a non-negative conditional variance, so the new estimator is never noisier per draw than counting. For W5Si3 the standard deviation per draw falls from 0.336 to 0.203, and (0.336/0.203)² = 2.7 times fewer draws suffice for the same error. With 60000 separate draws it gives 0.8689 ± 0.0008, against 0.8705 ± 0.0006 from counting. The difference is 1.6 combined standard errors.

**How far the setting moves the answer**

The correlation length matters more than sampling. With all other parameters fixed, P for W5Si3 is 0.70 at L = 0.25, 0.87 at L = 0.5 and 0.96 at L = 1. The limits explain the trend. For very large L only the phase-specific part remains, and the margin gives Φ(18.1/9.8) = 0.97. For very small L, s = 1.228 × √(40² + 8²) = 50 meV/atom and the same margin gives 0.64, which is then an upper bound on P.

The shape of the distribution matters less in this case. Multivariate Student errors with five degrees of freedom, one random scale shared by all phases and the same covariance give 0.89, more than the Gaussian value. At fixed variance the Student shape has heavier tails and also more weight near the centre, so at 1.13 standard deviations the probability beyond the margin is smaller. For a single margin with this distribution the value is 0.90. Independent Student components with the same covariance add up to something closer to a Gaussian and give about 0.88. Beyond about two standard deviations the Student tail exceeds the Gaussian one and the order reverses.

**What the bulk, zero-temperature hull leaves out**

Silicides form and are used at finite temperature, here taken as 1100 K, where kT = 94.8 meV. A harmonic mode of temperature θ has free energy kT ln[2 sinh(θ/2T)], with three modes per atom. If the mode frequencies of W5Si3 are 5% higher than those of its competitors, for which θ = 400 K, its free energy rises relative to theirs by 14.0 meV/atom. The high-temperature form 3kT ln 1.05 = 13.9 meV/atom shows the origin: the stiffer phase has less vibrational entropy. This is most of the 18.1 meV/atom margin. Applied to W5Si3 alone, it lowers P to 0.59; the opposite sign raises it to 0.98. The 5% is an assumed size, and its sign has to come from a phonon calculation. Real W and WSi2 do not share one θ; at high temperature the shift is 3kT(ln θ_i − w_j ln θ_j − w_k ln θ_k), so the 5% must be read against the lever-weighted geometric mean of the competitors' frequencies.

The other estimates are smaller. A difference of 0.1 states/eV/atom in the density of states at the Fermi level gives (π²/6)(0.1)(kT)² = 1.5 meV/atom. An excess interface energy γ = 1 J/m² on a film of thickness h = 30 nm, with atomic volume Ω = 0.014 nm³, gives γΩ/h = 2.9 meV/atom. Equal biaxial stress σ = 1 GPa with biaxial modulus M = 400 GPa stores σ²Ω/M = 0.2 meV/atom. This leaves out the work of the stress when phases differ in in-plane strain by Δε, which is 2σΩΔε, or 1.7 meV/atom for Δε = 0.01. The interface term grows as 1/h and would equal the margin at h = 30 × 2.9/18.1 ≈ 5 nm, with γ held fixed. For films that thin, the bulk hull is not a sufficient guide.

In the real W-Si system, W5Si3 and tetragonal WSi2 are the established equilibrium compounds, in agreement with the nominal hull chosen here. Formation energies of a few tenths of an eV per atom are the right rough size; the small differences between phases and the error parameters are model choices, so 0.87 is not a prediction for tungsten silicide. Annealed thin films can first form hexagonal WSi2 and convert to the tetragonal form at higher temperature. The low probability of h-WSi2 does not contradict this, because it concerns the lowest energy and not the first phase to nucleate. Nor does a place on the hull protect a film from breaking into islands, which depends on surface and interface energies and on diffusion. For the sizes assumed above and a film of 30 nm, vibrations move the number most.

**Guidance**

Use the full covariance, or build one complete hull from each ensemble member, with the same member for every phase and both elements. Mixing members between phases destroys the cancellation. If the ensemble comes from varying the functional alone, add an independent phase-specific error for structure and convergence.

Keep numerical errors well below the margin of interest. A numerical error of fixed size per atom of each element cancels, but one particular to a phase enters through s_0 and does not.

Judge a phase first by the smallest m/s among its margins, which need not belong to the smallest m, then account for all margins together through the bounds or by sampling. For a single Gaussian margin, 95% confidence needs m > 1.645s, which is 26 meV/atom for the W5Si3 margin in this model.

Report the range over plausible values of L, s_sm and s_0 along with the central value. Here L alone gives 0.70 to 0.96, so a third decimal of P has no physical meaning. State the candidate list and the temperature, and if the margin is not large compared with the expected vibrational shift (14 meV/atom for the 5% assumed here at 1100 K), compute the phonons before refining the error model.

The complete values for all phases are in the numerical output below.

Computed values

```
errors s_el, s_sm, s_0 = 100, 40, 8 meV/atom; L = 0.5
phase: x_Si, cell energy (eV), energy, formation energy (eV/atom)
  W       0.0000   -12.000  -12.00000   0.0000
  W3Si    0.2500   -41.320  -10.33000  -0.0800
  W5Si3   0.3750   -76.360   -9.54500  -0.1700
  WSi     0.5000   -17.380   -8.69000  -0.1900
  t-WSi2  0.6667   -22.810   -7.60333  -0.2700
  h-WSi2  0.6667   -22.735   -7.57833  -0.2450
  Si      1.0000    -5.000   -5.00000   0.0000
nominal hull: W, W5Si3, t-WSi2, Si
phase: tightest competitor, margin, its sd (meV/atom), Phi(margin/sd)
  W3Si    W+W5Si3         -33.33  10.78 0.0010
  W5Si3   W+t-WSi2         18.13  16.05 0.8706
  WSi     W5Si3+t-WSi2    -22.86  10.22 0.0126
  t-WSi2  h-WSi2           25.00  11.31 0.9864
  h-WSi2  t-WSi2          -25.00  11.31 0.0136
W5Si3 mixture weights: W 0.4375, t-WSi2 0.5625
W5Si3 sd of total energy 83.53, of formation energy 24.30 meV/atom
W5Si3 margin sd: smooth part 12.69, phase-specific part 9.82 meV/atom
close-phase law for that smooth part: 15.16 meV/atom
W5Si3 probability bounds: 0.8367 to 0.8706
draws: 300000; probability of stability:
  phase   full C  (std err)  conditional  diag C  diag formation
  W3Si    0.0010  (0.0001)   0.0009       0.2693  0.0541
  W5Si3   0.8705  (0.0006)   0.8689       0.3582  0.6564
  WSi     0.0116  (0.0002)   0.0116       0.2373  0.1796
  t-WSi2  0.9861  (0.0002)   0.9864       0.5619  0.7762
  h-WSi2  0.0139  (0.0002)   0.0134       0.4019  0.2238
W5Si3 sd per draw: counting 0.336, conditional 0.203
W5Si3, list W, W5Si3, t-WSi2, Si only: integral 0.8706, sampling 0.8717
most probable sets of compounds on the hull:
  W5Si3 + t-WSi2: 0.8469
  t-WSi2: 0.1271
  W5Si3 + h-WSi2: 0.0126
  W5Si3 + WSi + t-WSi2: 0.0097
W5Si3 probability for L = 0.25: 0.6961; L = 1.0: 0.9569
W5Si3 probability, Student errors (5 dof, same C): 0.8948
neglected, T = 1100 K, kT = 94.8 meV, mode temperature 400 K:
  vibrations 5% stiffer than competitors: 14.03 meV/atom
  electronic, 0.1 states/eV/atom difference: 1.48 meV/atom
  interfaces, 1.0 J/m2 on 30 nm, 0.014 nm3/atom: 2.91 meV/atom
  film stress 1 GPa, modulus 400 GPa: 0.22 meV/atom
W5Si3 probability if vibrations raise / lower it: 0.5887 / 0.9777
```
